# Counting trapped oxide holes: midgap shift against thermally stimulated current

**Q:** I have a model of an irradiated MOS capacitor: 50 nm of thermal SiO₂ on silicon, dielectric constant 3.9. Its capacitance-voltage (CV) curve has a midgap shift of −2.09 V. I convert that to \(0.90\times10^{12}\) positive charges per cm², and since irradiation leaves trapped holes in the oxide, I take this as the trapped-hole density. Is anything wrong with that?

**A:** The conversion is sound, but the last step is not. Let us see what the shift measures.

Put the gate at \(x=0\) and the silicon at \(x=t\), and average all charge laterally. I use atomic units in the algebra, \(e=1\) and \(4\pi\varepsilon_0=1\), so Gauss's law in the oxide reads \(dF/dx=4\pi\rho/\kappa\), where \(F\) is the field along \(+x\). Add a thin sheet of charge \(s\) per area at depth \(x\).

At midgap the silicon has the same surface potential before and after irradiation, hence the same charge. If the interface traps are neutral there, the field at the silicon side of the oxide is also unchanged. The added field is therefore zero between the sheet and the silicon. Since it must jump by \(4\pi s/\kappa\) across the sheet, it equals \(-4\pi s/\kappa\) between the gate and the sheet. The gate voltage changes by the integral of the added field:

\[
\Delta V=\int_0^t \delta F\,dx'=-\frac{4\pi s}{\kappa}\,x .
\]

For hole and electron densities \(p(x)\) and \(n(x)\), the sheets add up:

\[
\Delta V_{mg}=-\frac{4\pi}{\kappa}\int_0^t x\,(p-n)\,dx .
\]

Dividing by the shift that one unit of charge would give at the silicon interface defines the density you quote:

\[
N_{CV}=-\frac{\kappa\,\Delta V_{mg}}{4\pi t}=\int_0^t\frac{x}{t}\,(p-n)\,dx .
\]

It is a net density, weighted by distance from the gate. A trapped electron beside a trapped hole nearly removes that hole from it.

**Q:** Then give me a case in which that matters.

**A:** Suppose your oxide holds \(N_h=2.00\) trapped holes and \(N_e=1.00\) trapped electrons, both in units of \(10^{12}\) cm⁻², which I use for all areal densities below. Let the holes be spread evenly from 2 to 6 nm from the silicon, with mean depth 4 nm. Let each electron sit 1 nm nearer the silicon than a hole, so that the electrons have mean depth 3 nm. The weight \(x/t\) is linear, so the mean depths suffice:

\[
N_{CV}=2.00\times\frac{46}{50}-1.00\times\frac{47}{50}=1.84-0.94=0.90 .
\]

With the usual constants restored, \(\Delta V_{mg}=-e\,t\,N_{CV}/(\kappa\varepsilon_0)=-2.09\) V. That is your shift, but the hole density is 2.00. You would have found 45 % of the holes.

**Q:** The same shift would also follow from fewer holes and no electrons. What measurement could tell the two apart?

**A:** Thermally stimulated current (TSC). Hold the gate at a constant negative bias, heat the sample slowly, and integrate the current as the traps empty. To see what is counted, we need the charge that flows in the gate lead when a carrier moves inside the oxide.

Take the sheet \(s\) at \(x\) again, now with the voltage across the oxide fixed. Let the added field be \(\delta F_1\) on the gate side and \(\delta F_2\) on the silicon side. Fixed voltage and Gauss's law require

\[
x\,\delta F_1+(t-x)\,\delta F_2=0,\qquad
\delta F_2-\delta F_1=\frac{4\pi s}{\kappa}.
\]

Substituting \(\delta F_2=\delta F_1+4\pi s/\kappa\) into the first equation gives \(t\,\delta F_1=-(t-x)\,4\pi s/\kappa\), and then \(\delta F_2\) follows:

\[
\delta F_1=-\frac{4\pi s}{\kappa}\Bigl(1-\frac{x}{t}\Bigr),\qquad
\delta F_2=\frac{4\pi s}{\kappa}\,\frac{x}{t}.
\]

The surface charge on the gate is \(\kappa F(0)/4\pi\), so the sheet induces \(-s(1-x/t)\) there. If the sheet moves by \(\Delta x\), the gate charge rises by \(s\,\Delta x/t\), and this charge must enter through the lead. I count charge leaving through the lead as positive, so the signal is

\[
\text{signal}=-\,s\,\frac{\Delta x}{t}.
\]

Entry into the gate adds nothing more: at \(x=0\) the sheet faces an induced charge \(-s\), and the two cancel without any flow in the lead.

**Q:** So a hole going to the gate has \(\Delta x=-x\) and gives \(+x/t\). An electron goes the other way. Does it subtract, as it does in CV?

**A:** It adds. The electron has \(s=-1\) and moves to the silicon by \(\Delta x=t-x\), so its signal is \(+(1-x/t)\). Its charge and its direction of travel are both reversed, and the two signs cancel. If every hole reaches the gate and every electron reaches the silicon,

\[
N_{TSC}=\int_0^t\left[\frac{x}{t}\,p+\Bigl(1-\frac{x}{t}\Bigr)n\right]dx .
\]

Now subtract the CV density. The hole terms cancel, and the electron terms add up to full weight:

\[
N_{TSC}-N_{CV}=\int_0^t\left[\Bigl(1-\frac{x}{t}\Bigr)n+\frac{x}{t}\,n\right]dx=\int_0^t n\,dx=N_e .
\]

The depth profiles have dropped out. In the example,

\[
N_{TSC}=1.84+1.00\times\frac{3}{50}=1.84+0.06=1.90 ,
\]

which is a collected charge of 0.304 μC/cm². The difference from 0.90 is 1.00, the electron density.

It helps to look at one hole with its electron 1 nm nearer the silicon. In CV the pair counts \((x_h-x_e)/t=-1/50=-0.02\), almost nothing. In TSC it counts \(x_h/t+1-x_e/t=0.98\), almost one hole. While the pair stays together, it counts only by its separation divided by the oxide thickness, at whatever depth it sits. When its members leave in opposite directions, their paths add up to 49 of the 50 nm, and they deliver almost a full charge.

**Q:** Could I explain the larger TSC value without electrons, by placing the holes deeper in the oxide?

**A:** Not under these conditions. With \(n=0\), both methods give \(\int(x/t)\,p\,dx\), whatever the hole profile. If the 2.00 holes were spread evenly through the whole film, their mean weight would be one half, and both methods would give 1.00. Both would then miss half of the holes, but they would agree. Depth makes each method undercount; it does not make them differ.

**Q:** You assumed that each carrier goes straight to its electrode. A released hole may be trapped again, or fall back onto its electron.

**A:** Then follow the sum \(P=\sum_i q_i x_i/t\) per unit area, with \(q_i=\pm1\). The signal of each displacement is minus the change of \(P\), so the total depends only on the initial and final values, not on the paths.

At the start \(P=N_{CV}^{\text{before}}\). At the end, carriers in the gate have \(x=0\) and contribute nothing. Carriers in the silicon have \(x=t\) and contribute \(q_i\). A recombined pair sits at one place with total charge zero and contributes nothing. What is still trapped contributes \(N_{CV}^{\text{after}}\). Hence

\[
N_{TSC}=N_{CV}^{\text{before}}-N_{CV}^{\text{after}}+N_{e\to Si}-N_{h\to Si}.
\]

Retrapping delays the current but does not enter this balance by itself. Recombination does enter. If the oxide empties, no holes reach the silicon, and \(N_{rec}\) pairs recombine, then only \(N_e-N_{rec}\) electrons arrive there:

\[
N_{TSC}-N_{CV}^{\text{before}}=N_e-N_{rec}.
\]

Each recombined pair removes one full unit from the signal. To put a size on this, I simulated 4000 holes and 2000 electrons released at random during heating. Released carriers had a mean free path of 40 nm before retrapping, and the first release from each pair had a 30 % chance of ending in recombination. The recombined density was 0.30, and \(N_{TSC}\) fell from 1.90 to 1.60. The 30 % is a chosen input, not a prediction for SiO₂. The difference between TSC and CV is thus a lower limit on \(N_e\) when the oxide empties and all surviving carriers go to their intended electrodes.

**Q:** What if the electrons are too deeply bound to come out at all?

**A:** Then \(N_{e\to Si}=0\), and the electrons remain as a negative charge, \(N_{CV}^{\text{after}}=-0.94\). The balance gives \(N_{TSC}=0.90+0.94=1.84\), which is the hole part alone. The holes are detected whether or not their electrons leave, provided that they escape. A second CV curve after heating separates the two situations: here it would show a positive voltage shift if the electrons had stayed, and none if the oxide had emptied.

**Q:** Why should a hole escape from an electron 1 nm away? They attract each other.

**A:** The bias has to help. Consider the favourable geometry of the example, with the hole on the gate side of its electron and the force \(F\) pulling it farther away. From here on \(F\) is a magnitude. At separation \(r\) the hole's energy is

\[
U(r)=-\frac{A}{r}-Fr,\qquad A=\frac1\kappa .
\]

The top of the barrier is where \(dU/dr=A/r^2-F=0\), so \(r_m=\sqrt{A/F}\) and \(U(r_m)=-2\sqrt{AF}\). For a hole released at \(d<r_m\), the climb is

\[
U(r_m)-U(d)=\frac{A}{d}+Fd-2\sqrt{AF}
=\left(\sqrt{\frac{A}{d}}-\sqrt{Fd}\right)^2 .
\]

At \(d=1\) nm the Coulomb energy \(A/d\) is 0.369 eV, which is the whole climb without a field. A bias of −10 V across 50 nm gives 2.0 MV/cm, so \(Fd=0.20\) eV and the climb falls to \((0.607-0.447)^2=0.026\) eV. At 0.5 MV/cm, with the same distance and alignment, it is 0.147 eV.

A strong field therefore favours detection. A low climb does not make escape likely, however. A hole that moves by many small random steps can still return to the electron, and most pairs may then recombine even at 2 MV/cm. For a diffusing hole started 1 nm from its electron in this favourable alignment, Onsager's escape probability at 460 K is only about 16 %, far below the 70 % survival chosen in the simulation above. The difference between TSC and CV would in that case lie far below \(N_e\). A continuum dielectric constant is also a rough description at 1 nm.

**Q:** Does the trapped charge itself disturb the field that is supposed to sort the carriers?

**A:** It does, mostly between the traps and the silicon. There a positive sheet adds \(\delta F_2=(4\pi s/\kappa)(x/t)\), which opposes the negative-bias field. A projected density of 0.90 corresponds to 2.09 V over 50 nm, or 0.42 MV/cm. The field there therefore starts at 1.58 MV/cm, for which the climb in the last answer would be 0.044 eV instead of 0.026 eV. Inside the charged layer, where the pairs sit, the starting field runs from 2.05 MV/cm at 6 nm from the silicon down to 1.47 MV/cm at 2 nm, and the climb from 0.024 to 0.050 eV. If the electrons have left and all holes remain, the projected density is 1.84, and the opposing field is \(0.42\times1.84/0.90\approx0.85\) MV/cm. The field there drops from 2.00 to 1.15 MV/cm but keeps its direction. If the holes have left and the electrons remain, it rises to 2.44 MV/cm. At a much smaller bias the direction could reverse, and some holes would go to the silicon.

**Q:** What happens if I apply a positive bias on purpose?

**A:** Suppose that all holes then reach the silicon, all electrons reach the gate, and the electrodes inject nothing. The balance gives

\[
N_{TSC}^{+}=N_{CV}-N_h=0.90-2.00=-1.10 .
\]

The current is reversed. The holes supply only \(-2.00\times4/50=-0.16\), because they have a short way to go, and the electrons supply \(-0.94\). Under these conditions, \(N_h=N_{CV}-N_{TSC}^{+}\) gives the hole density itself, without knowledge of the depths. The conditions are harder to meet than at negative bias, because in the example the field now pushes each hole towards its electron. If \(N_{rec}\) pairs recombine and the other carriers leave as supposed, the same difference gives \(N_h-N_{rec}\), a lower limit. If every electron in the example recombined with a hole, this limit would be 1.00, only half of the holes. You need a second, identically irradiated sample, because the first ramp empties the traps.

**Q:** And with negative bias alone, how well do I know \(N_h\)?

**A:** You need a limit on the depth. If both species lie within \(w\) of the silicon, each hole contributes between \(1-w/t\) and 1, and each electron between 0 and \(w/t\). Therefore

\[
N_{TSC}-N_e\frac{w}{t}\;\le\;N_h\;\le\;\frac{N_{TSC}}{1-w/t}.
\]

With \(w=6\) nm, \(w/t=0.12\), and the bracket is \(1.90-0.12=1.78\) to \(1.90/0.88=2.16\). The true value, 2.00, lies inside. The CV density of 0.90 is far outside. This bracket assumes full emptying without recombination.

**Q:** At what temperature would the current appear?

**A:** That depends on the trap energies, which the charge balance does not contain. For first-order emission with attempt rate \(\nu\) and heating rate \(\beta=dT/dt\), holes of emission energy \(E\) obey

\[
\frac{dp}{dt}=-\nu e^{-E/kT}p
\quad\Longrightarrow\quad
\frac{dp}{dT}=-\frac{\nu}{\beta}\,e^{-E/kT}\,p ,
\]

and electrons obey the same law. I took \(\nu=10^{13}\) s⁻¹, \(\beta=0.1\) K/s, and Gaussian energies centred at 1.4 eV for holes and 1.2 eV for electrons, with standard deviations of 0.12 and 0.10 eV. For a ramp from 300 to 650 K followed by a 600 s hold, numerical integration over temperature and energy puts the current peak near 460 K, at about 290 pA/cm². The energies are effective thermal activation energies; emission by tunnelling in the bias field is not included. Other energies would move the peak. They would change the integrated charge only by changing which carriers come out, recombine, or reach each electrode.

**Q:** How close is all this to a real oxide?

**A:** The thickness, densities and energies are rough typical values for an irradiated thermal oxide, not data from one device. The assumption I would trust least is that trapped charge stays put before the ramp. Carriers near the silicon can tunnel. For a decay constant \(\gamma=\sqrt{2m\phi}\), the tunnelling rate at depth \(z\) is about \(e^{-2\gamma z}/\tau_0\), so in a time \(t_w\) the exchange reaches

\[
z=\frac{1}{2\gamma}\ln\frac{t_w}{\tau_0}.
\]

With a flat barrier of 3.1 eV (the tilt due to the bias changes the result by only a few per cent), a mass of 0.42 electron masses and \(\tau_0=10^{-13}\) s, all rough, a 100 s hold at bias reaches 2.95 nm. That range contains 49 % of the model's electrons and 24 % of its holes. The 3.1 eV is the band offset between silicon and oxide, so it suits levels near the silicon conduction-band edge; it is not tied to the emission energies used above. Whether carriers do exchange depends on their levels, which I have not modelled, and the range is sensitive to them. If the 1.2 eV electron energy were the depth below the oxide conduction band, the flat-barrier range would be 4.75 nm, and with the tilt due to the bias practically all the electrons would tunnel out during the hold. A CV curve taken after the hold would then agree with TSC and show no electrons at all.

If only the electrons within 2.95 nm left for the silicon during the hold, \(N_{CV}\) would rise from 0.90 to 1.37, while \(N_{TSC}\) would fall only from 1.90 to 1.88. A CV curve taken before the hold would give a difference of 0.98; one taken after it would give 0.51, the electrons still present. The order of the measurements therefore has to be stated. If instead electrons from the silicon neutralised all the holes in that range, TSC would lose their density times their mean weight, \(0.477\times0.95\approx0.45\), about a quarter of its signal.

**Q:** Are there other errors of that size?

**A:** Not among those I estimated:

- **Interface traps.** With \(5\times10^{11}\) eV⁻¹ cm⁻² and a neutral level 0.1 eV from midgap, the error in \(N_{CV}\) is 0.05, or 6 % of it.
- **Silicon surface potential.** For an accumulated surface at 650 K, the loss of the oxide charge changes it by about 0.026 V. Multiplied by the oxide capacitance, this is 0.01 in \(N_{TSC}\).
- **Fading.** The emission law above empties 3 % of the electrons and 0.1 % of the holes in one hour at 300 K.
- **Leakage from the gate.** Thermionic emission over a 3.1 eV barrier, with image-force lowering at 2.44 MV/cm and optical dielectric constant 2.1, would supply about 0.002 even if the whole 4100 s run were spent at 650 K. Thermally assisted tunnelling just below the barrier top raises this several-fold, but it stays below 0.01.

The field also stays well below breakdown, which for a good thermal oxide is roughly 10 MV/cm. Conduction through defects and drifting mobile ions are not in these estimates. A second ramp on the emptied sample can be subtracted to remove a repeatable background, including the displacement current caused by heating. It does not remove a contribution that occurs only in the first ramp.

**Q:** Then I should report my 0.90 as a net charge projected on the interface, and not as a hole density.

**A:** Yes, and state when it was measured. If a negative-bias TSC ramp empties the oxide, sends no holes to the silicon, and gives more than the CV density after background subtraction, the excess counts the electrons delivered to the silicon. In your model, if no pairs recombine, it reveals one compensating electron for every two trapped holes.
